# Chebyshev moments and the chemical-potential search without new matrix products: a program that tests the result

```python
"""
Result under test: the Chebyshev moments m_n = Tr T_n(X), X = (H - b)/a, of one
Hamiltonian H give electron number N, band energy E, entropy S and grand
potential Omega for any chemical potential mu, without new matrix products.
  b, a     centre and half width of an interval containing the spectrum (eV)
  M, K     highest moment used, number of quadrature nodes
  W_k      weights at the nodes eps_k = b + a cos(theta_k), made from moments
  kT       thermal energy (eV); entropy is in units of k_B; spin factor is 2
Reference values come from full diagonalization of H.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit, xlogy

SPIN = 2.0
SIDE = 12
CENTER = -2.0
HOPPING = 1.0
NAMES = ("N", "E", "S", "Omega")


def square_lattice(site_energies):
    """Periodic square lattice with nearest-neighbour element -HOPPING."""
    h = np.diag(site_energies).astype(float)
    for row in range(SIDE):
        for col in range(SIDE):
            here = row * SIDE + col
            right = row * SIDE + (col + 1) % SIDE
            up = ((row + 1) % SIDE) * SIDE + col
            for there in (right, up):
                h[here, there] -= HOPPING
                h[there, here] -= HOPPING
    return h


def row_sum_radius(h):
    """Gershgorin half width of the spectrum about CENTER."""
    diagonal = np.diag(h)
    off = np.abs(h - np.diag(diagonal)).sum(axis=1)
    return np.max(np.abs(diagonal - CENTER) + off)


def chebyshev_moments(h, half_width, top):
    """Moments 0..top (top even) from T_0..T_(top/2); also counts products."""
    size = len(h)
    x = (h - CENTER * np.eye(size)) / half_width
    m = np.zeros(top + 1)
    m0, m1 = float(size), np.trace(x)
    current, following = np.eye(size), x
    products = 0
    for k in range(top // 2 + 1):
        m[2 * k] = 2 * np.sum(current * current) - m0
        if k < top // 2:
            m[2 * k + 1] = 2 * np.sum(current * following) - m1
            if k < top // 2 - 1:
                new = 2 * x @ following - current
                products += 1
            else:
                new = None
            current, following = following, new
    return m, products


def node_weights(m, nodes, half_width):
    """Effective levels and their weights, built once from the moments."""
    theta = np.pi * (np.arange(nodes) + 0.5) / nodes
    n = np.arange(len(m))
    factor = np.where(n == 0, 1.0, 2.0)
    weights = SPIN / nodes * np.cos(np.outer(theta, n)) @ (factor * m)
    return CENTER + half_width * np.cos(theta), weights


def scalar_functions(eps, mu, kt):
    y = (eps - mu) / kt
    f, hole = expit(-y), expit(y)
    entropy = -xlogy(f, f) - xlogy(hole, hole)
    return np.array([f, eps * f, entropy, -kt * np.logaddexp(0.0, -y)])


def thermodynamics(levels, weights, mu, kt):
    """N, E (eV), S (k_B), Omega (eV)."""
    return scalar_functions(levels, mu, kt) @ weights


def find_mu(levels, weights, electrons, kt):
    low, high = levels.min() - 20 * kt, levels.max() + 20 * kt
    root, info = brentq(
        lambda mu: thermodynamics(levels, weights, mu, kt)[0] - electrons,
        low, high, xtol=1e-13, full_output=True)
    return root, info.function_calls


def pole_coefficients(degrees, mu, kt, half_width, poles):
    """Chebyshev coefficients (degree >= 2) of the four scalar functions."""
    x_mu = (mu - CENTER) / half_width
    z = x_mu + 1j * np.pi * kt * (2 * np.arange(poles) + 1) / half_width
    root = np.sqrt(z - 1) * np.sqrt(z + 1)
    n = np.asarray(degrees, dtype=float)
    power = np.exp(-n[:, None] * np.log(z + root))
    f = 4 * kt / half_width * (power / root).real.sum(axis=1)
    bracket = (z - x_mu) / root - 1 / n[:, None]
    s = 4 * (power * bracket).real.sum(axis=1)
    omega = 4 * kt / n * power.real.sum(axis=1)
    return np.array([f, omega + kt * s + mu * f, s, omega])


def error_bound(top, nodes, mu, kt, half_width, size):
    """Truncation tail plus quadrature aliasing, using |m_n| <= size."""
    n = np.arange(top + 1, 4000)
    c = np.abs(pole_coefficients(n, mu, kt, half_width, 60))
    alias = c[:, n >= 2 * nodes - top].sum(axis=1)
    return SPIN * size * (c.sum(axis=1) + alias)


# ---------------------------------------------------------------- main model
size = SIDE * SIDE
site = np.arange(size)
H = square_lattice(CENTER + np.cos(site.astype(float) ** 2))
A = 5.0
KT = 0.1
ELECTRONS = 100.0
TOP = 400
assert row_sum_radius(H) <= A

moments, products = chebyshev_moments(H, A, TOP)
eigenvalues = np.linalg.eigvalsh(H)
ones = SPIN * np.ones(size)
angles = np.arccos((eigenvalues - CENTER) / A)
direct = np.cos(np.outer(np.arange(TOP + 1), angles)).sum(axis=1)
moment_error = np.max(np.abs(moments - direct))
assert moment_error < 1e-9

levels, weights = node_weights(moments, 2 * TOP, A)
mu, calls = find_mu(levels, weights, ELECTRONS, KT)
mu_exact, _ = find_mu(eigenvalues, ones, ELECTRONS, KT)
values = thermodynamics(levels, weights, mu, KT)
exact = thermodynamics(eigenvalues, ones, mu_exact, KT)
assert abs(mu - mu_exact) < 1e-8
assert np.max(np.abs(values - exact)) < 1e-6

print(f"orbitals: {size}, hopping: {-HOPPING:.1f} eV")
print(f"window centre b = {CENTER:.1f} eV, half width a = {A:.1f} eV")
print(f"row-sum half width = {row_sum_radius(H):.5f} eV")
print(f"lowest, highest eigenvalue = {eigenvalues[0]:.5f}, "
      f"{eigenvalues[-1]:.5f} eV")
print(f"kT = {KT} eV, electrons = {ELECTRONS:.0f}, M = {TOP}, K = {2*TOP}")
print(f"matrix products for all moments = {products}")
print("moments m_0..m_4 =", " ".join(f"{v:.6f}" for v in moments[:5]))
print(f"largest moment error = {moment_error:.1e}")
print(f"smallest, largest node weight = {weights.min():.4f}, "
      f"{weights.max():.4f}")
print(f"evaluations of N in the search = {calls}")
print(f"mu: moments {mu:.8f}, diagonalization {mu_exact:.8f} eV")
for name, unit, v, e in zip(NAMES, ("electrons", "eV", "k_B", "eV"),
                            values, exact):
    print(f"{name}: moments {v:.7f}, diagonalization {e:.7f} {unit}")
print(f"free energy E-TS = {values[1] - KT * values[2]:.7f} eV")

# ------------------------------------- pole-sum coefficients against quadrature
theta = np.pi * (np.arange(20000) + 0.5) / 20000
fine = scalar_functions(CENTER + A * np.cos(theta), mu, KT)
degrees = np.array([2, 3, 10, 50, 150, 300])
quadrature = 2 / len(theta) * fine @ np.cos(np.outer(theta, degrees))
POLES = 200000
closed = pole_coefficients(degrees, mu, KT, A, POLES)
deviation = np.max(np.abs(closed - quadrature), axis=0)
# for degree 2 the omitted poles leave a tail proportional to 1/POLES in the
# coefficients for E, S and Omega; the tail for N falls off much faster
omitted = 2 * (A / KT) ** 2 / (8 * np.pi ** 2 * POLES)
assert deviation[0] < omitted
assert np.max(deviation[1:]) < 1e-10
print(f"pole formula, degrees 3 to 300: largest deviation "
      f"{np.max(deviation[1:]):.1e}")

x_mu = (mu - CENTER) / A
z0 = x_mu + 1j * np.pi * KT / A
rate = np.log(abs(z0 + np.sqrt(z0 - 1) * np.sqrt(z0 + 1)))
rate_estimate = np.pi * KT / (A * np.sqrt(1 - x_mu ** 2))
assert abs(rate / rate_estimate - 1) < 0.01
print(f"scaled mu = {x_mu:.5f}")
print(f"decay rate per degree: exact {rate:.6f}, estimate "
      f"{rate_estimate:.6f}")

# ----------------------------------------------- errors against strict bounds
print("errors and bounds at fixed mu: N, E (eV), S (k_B), Omega (eV)")
for top, kt in ((100, 0.1), (200, 0.1), (400, 0.1), (400, 0.05), (400, 0.2)):
    lev, wts = node_weights(moments[:top + 1], 2 * top, A)
    for trial in (-5.0, mu_exact, -1.0, 1.0):
        error = np.abs(thermodynamics(lev, wts, trial, kt)
                       - thermodynamics(eigenvalues, ones, trial, kt))
        bound = error_bound(top, 2 * top, trial, kt, A, size)
        assert np.all(error <= bound + 1e-9)  # 1e-9 allows for rounding
        if trial == mu_exact:
            print(f"M={top} kT={kt} eV error:",
                  " ".join(f"{v:.1e}" for v in error))
            print(f"M={top} kT={kt} eV bound:",
                  " ".join(f"{v:.1e}" for v in bound))

# ------------------------------- other fillings and temperature, same moments
for electrons, kt in ((50, 0.1), (144, 0.1), (200, 0.1), (100, 0.2)):
    m1, _ = find_mu(levels, weights, electrons, kt)
    m2, _ = find_mu(eigenvalues, ones, electrons, kt)
    assert abs(m1 - m2) < 1e-8
    band = thermodynamics(levels, weights, m1, kt)[1]
    print(f"{electrons} electrons, kT={kt} eV: mu = {m1:.6f} eV, "
          f"E = {band:.5f} eV")

# ------------------------- thermodynamic derivatives hold at crude truncation
CRUDE = 40
lev, wts = node_weights(moments[:CRUDE + 1], 2 * CRUDE, A)
step = 1e-4
defect, crude_error = 0.0, 0.0
for trial in np.linspace(-4.5, 0.5, 7):
    here = thermodynamics(lev, wts, trial, KT)
    slope_mu = (thermodynamics(lev, wts, trial + step, KT)[3]
                - thermodynamics(lev, wts, trial - step, KT)[3]) / (2 * step)
    slope_t = (thermodynamics(lev, wts, trial, KT + step)[3]
               - thermodynamics(lev, wts, trial, KT - step)[3]) / (2 * step)
    sum_rule = here[1] - KT * here[2] - trial * here[0] - here[3]
    defect = max(defect, abs(slope_mu + here[0]), abs(slope_t + here[2]),
                 abs(sum_rule))
    reference = thermodynamics(eigenvalues, ones, trial, KT)
    crude_error = max(crude_error, abs(here[0] - reference[0]))
assert crude_error > 1e-3
assert defect < 1e-4  # finite-difference error of order step squared / kT^2
print(f"M={CRUDE}: largest error of N = {crude_error:.4f} electrons")
print(f"M={CRUDE}: largest defect of the identities = {defect:.1e}")

# ------------------------------------------------ first-order shift of the root
lev, wts = node_weights(moments[:101], 200, A)
mu_100, _ = find_mu(lev, wts, ELECTRONS, KT)
occupation = expit(-(eigenvalues - mu_exact) / KT)
density = SPIN * np.sum(occupation * (1 - occupation)) / KT
excess = thermodynamics(lev, wts, mu_exact, KT)[0] - ELECTRONS
predicted = -excess / density
shift = mu_100 - mu_exact
assert abs(shift - predicted) < 0.1 * abs(predicted) + 1e-9
print(f"dN/dmu = {density:.4f} per eV")
print(f"M=100 shift of mu: found {shift:.3e}, predicted {predicted:.3e} eV")

# --------------------------- energy from moments and from the density matrix
n = np.arange(CRUDE + 2)
c = 2 / len(theta) * fine[0] @ np.cos(np.outer(theta, n))
c[0] /= 2
X = (H - CENTER * np.eye(size)) / A
previous, current = np.eye(size), X
P = c[0] * previous + c[1] * current
for k in range(2, CRUDE + 1):
    previous, current = current, 2 * X @ current - previous
    P += c[k] * current
matrix_energy = SPIN * np.sum(P * H)
lev, wts = node_weights(moments[:CRUDE + 1], 4000, A)
moment_energy = thermodynamics(lev, wts, mu, KT)[1]
difference = SPIN * A / 2 * (c[CRUDE + 1] * moments[CRUDE]
                             - c[CRUDE] * moments[CRUDE + 1])
assert abs(moment_energy - matrix_energy - difference) < 1e-8
print(f"M={CRUDE}: E from moments {moment_energy:.6f}, "
      f"from density matrix {matrix_energy:.6f} eV")
print(f"M={CRUDE}: predicted difference = {difference:.6f} eV")

# --------------------------------------------- gapped lattice, half filling
parity = (site // SIDE + site % SIDE) % 2
H_gap = square_lattice(CENTER + 2.0 * (1 - 2 * parity))
A_GAP, TOP_GAP = 6.0, 200
assert row_sum_radius(H_gap) <= A_GAP
gap_levels = np.linalg.eigvalsh(H_gap)
gap = gap_levels[size // 2] - gap_levels[size // 2 - 1]
gap_moments, _ = chebyshev_moments(H_gap, A_GAP, TOP_GAP)
lev, wts = node_weights(gap_moments, 2 * TOP_GAP, A_GAP)


def surplus(trial):
    return thermodynamics(lev, wts, trial, KT)[0] - size


grid = np.linspace(-3.0, -1.0, 400)
signs = np.sign([surplus(t) for t in grid])
roots = np.array([brentq(surplus, grid[i], grid[i + 1])
                  for i in range(len(grid) - 1) if signs[i] * signs[i + 1] < 0])
assert len(roots) >= 3
at_roots = np.array([thermodynamics(lev, wts, r, KT) for r in roots])
reference = thermodynamics(gap_levels, ones, CENTER, KT)
energy_error = np.max(np.abs(at_roots[:, 1] - reference[1]))
free = at_roots[:, 1] - KT * at_roots[:, 2]
free_error = np.max(np.abs(free - reference[1] + KT * reference[2]))
spread = roots.max() - roots.min()
omega_spread = np.ptp(at_roots[:, 3])
assert spread > 0.3
assert energy_error < 0.1 and free_error < 0.1
assert abs(omega_spread / (size * spread) - 1) < 0.01
print(f"gapped lattice: a = {A_GAP} eV, M = {TOP_GAP}, gap = {gap:.4f} eV, "
      f"electrons = {size}")
print(f"gapped lattice: {len(roots)} roots from {roots.min():.4f} to "
      f"{roots.max():.4f} eV")
print(f"gapped lattice: exact E = {reference[1]:.5f} eV")
print(f"gapped lattice: largest error of E {energy_error:.1e}, "
      f"of E-TS {free_error:.1e} eV")
print(f"gapped lattice: spread of Omega = {omega_spread:.3f} eV")

print("done: every assertion held")
```

Output:

```
orbitals: 144, hopping: -1.0 eV
window centre b = -2.0 eV, half width a = 5.0 eV
row-sum half width = 5.00000 eV
lowest, highest eigenvalue = -6.17544, 2.27057 eV
kT = 0.1 eV, electrons = 100, M = 400, K = 800
matrix products for all moments = 199
moments m_0..m_4 = 144.000000 2.081183 -92.282094 -2.070806 18.978036
largest moment error = 3.9e-12
smallest, largest node weight = -0.6882, 2.2092
evaluations of N in the search = 10
mu: moments -2.78544548, diagonalization -2.78544548 eV
N: moments 100.0000000, diagonalization 100.0000000 electrons
E: moments -424.9354173, diagonalization -424.9354173 eV
S: moments 15.4279480, diagonalization 15.4279480 k_B
Omega: moments -147.9336636, diagonalization -147.9336636 eV
free energy E-TS = -426.4782121 eV
pole formula, degrees 3 to 300: largest deviation 3.9e-14
scaled mu = -0.15709
decay rate per degree: exact 0.063576, estimate 0.063622
errors and bounds at fixed mu: N, E (eV), S (k_B), Omega (eV)
M=100 kT=0.1 eV error: 4.8e-03 1.3e-02 3.3e-03 3.4e-05
M=100 kT=0.1 eV bound: 4.0e-01 1.1e+00 1.0e+00 1.7e-02
M=200 kT=0.1 eV error: 2.0e-05 5.5e-05 3.9e-06 3.3e-08
M=200 kT=0.1 eV bound: 7.0e-04 2.0e-03 2.0e-03 1.5e-05
M=400 kT=0.1 eV error: 2.5e-11 6.7e-11 3.0e-11 3.4e-13
M=400 kT=0.1 eV bound: 2.1e-09 5.9e-09 6.1e-09 2.4e-11
M=400 kT=0.05 eV error: 4.5e-06 1.2e-05 5.6e-06 2.4e-08
M=400 kT=0.05 eV bound: 7.0e-04 1.9e-03 2.0e-03 7.9e-06
M=400 kT=0.2 eV error: 1.3e-13 1.1e-13 6.4e-14 2.3e-13
M=400 kT=0.2 eV bound: 2.0e-20 6.0e-20 5.7e-20 2.3e-22
50 electrons, kT=0.1 eV: mu = -4.126632 eV, E = -254.08666 eV
144 electrons, kT=0.1 eV: mu = -1.915455 eV, E = -527.24106 eV
200 electrons, kT=0.1 eV: mu = -0.807906 eV, E = -605.04099 eV
100 electrons, kT=0.2 eV: mu = -2.798067 eV, E = -422.80524 eV
M=40: largest error of N = 0.1627 electrons
M=40: largest defect of the identities = 6.4e-07
dN/dmu = 47.1383 per eV
M=100 shift of mu: found -1.023e-04, predicted -1.024e-04 eV
M=40: E from moments -425.335333, from density matrix -425.335669 eV
M=40: predicted difference = 0.000336 eV
gapped lattice: a = 6.0 eV, M = 200, gap = 4.0000 eV, electrons = 144
gapped lattice: 15 roots from -2.6416 to -1.3584 eV
gapped lattice: exact E = -681.30762 eV
gapped lattice: largest error of E 8.6e-05, of E-TS 4.7e-06 eV
gapped lattice: spread of Omega = 184.772 eV
done: every assertion held
```
